\section*{The low-loss onset need not be the band gap}

\section{Definitions and conventions}

A fast electron of speed $v$ crosses a flat foil, $|z|<a$, at normal incidence. The foil has thickness $d=2a$ and a local, isotropic dielectric function $\varepsilon(\omega)$, and vacuum lies on both sides. The path is straight and the foil is unbounded sideways. The algebra uses Gaussian atomic units, in which the electron has charge $-1$. Fields vary as $e^{i(qx-\omega t)}$, with $x$ along the in-plane wavevector $\mathbf q$, and Fourier integrals carry $d^2q\,d\omega/(2\pi)^3$. Define
\begin{equation}
k=\frac{\omega}{v},\quad w=\frac{\omega}{c},\quad \beta=\frac vc,\quad
\alpha^2=q^2-\varepsilon w^2,\quad \alpha_0^2=q^2-w^2,
\end{equation}
\begin{equation}
\phi^2=\alpha^2+k^2,\qquad \phi_0^2=\alpha_0^2+k^2 .
\end{equation}
In vacuum $e^{-\alpha_0|z|}$ must decay or travel outward, so $\alpha_0>0$ for $q>w$ and $\alpha_0=-i\sqrt{w^2-q^2}$ for $q<w$.

The current $J_z=-v\,\delta(x)\delta(y)\delta(z-vt)$ has the transform $-e^{ikz}$. It drives only $H\equiv H_y$, $E_x$ and $E_z$. The two components of Amp\`ere's law give
\begin{equation}
E_x=-\frac{i}{w\varepsilon}H',\qquad
E_z=\frac{1}{w\varepsilon}\left(\frac{4\pi i}{c}e^{ikz}-qH\right).
\label{fields}
\end{equation}
Putting these into Faraday's law, $E_x'-iqE_z=iwH$, and multiplying by $iw$ yields
\begin{equation}
\left(\frac{H'}{\varepsilon}\right)'-\left(\frac{q^2}{\varepsilon}-w^2\right)H
=-\frac{K}{\varepsilon}e^{ikz},\qquad K=\frac{4\pi iq}{c}.
\label{wave}
\end{equation}

The force on the electron is $-E_z$, so it loses the energy $\int E_z\,dz$ along its path. Negative frequencies supply the complex conjugate. Dividing by the quantum $\omega$ gives the first-order loss probability
\begin{equation}
\frac{d^2P}{d^2q\,d\omega}=\frac{1}{4\pi^3\omega}\,
\mathrm{Re}\int E_z\,e^{-ikz}dz .
\label{loss}
\end{equation}

\section{The belief and its appeal}

The belief is that a transparent material cannot take energy from the electron, so that the first rise of the spectrum beyond the zero-loss peak marks the gap. The bulk loss shows its appeal. In a uniform medium $H=he^{ikz}$, and (\ref{wave}) gives $h=K/\phi^2$. Then
\begin{equation}
E_ze^{-ikz}=\frac{4\pi i}{\omega\varepsilon}\left(1-\frac{q^2}{\phi^2}\right)
=\frac{4\pi i\,k^2(1-\varepsilon\beta^2)}{\omega\varepsilon\,\phi^2},
\end{equation}
because $\phi^2-q^2=k^2-\varepsilon w^2$ and $w=\beta k$. With $\mathrm{Re}(iX)=-\mathrm{Im}X$, a path of length $d$ contributes
\begin{equation}
\frac{d^2P_{\rm bulk}}{d^2q\,d\omega}=\frac{d}{\pi^2v^2}\,
\mathrm{Im}\,\frac{\beta^2-1/\varepsilon}{\phi^2}.
\label{bulk}
\end{equation}
For $c\to\infty$ at fixed $v$ this becomes $d\,\mathrm{Im}(-1/\varepsilon)/[\pi^2v^2(q^2+k^2)]$. It vanishes where $\varepsilon$ is real and positive, and the belief is then correct.

At finite $c$ the denominator can vanish. If $\varepsilon\beta^2>1$, there is a zero at $q_0^2=k^2(\varepsilon\beta^2-1)$. Taking real $\varepsilon$ as the limit of weak absorption gives $\phi^2=q^2-q_0^2-i0$ and $\mathrm{Im}(1/\phi^2)=\pi\delta(q^2-q_0^2)$. Since $\int d^2q=\pi\int d(q^2)$,
\begin{equation}
\frac{dP_{\rm bulk}}{d\omega}=\frac{d}{v^2}\left(\beta^2-\frac1\varepsilon\right)
=\frac{d}{c^2}\left(1-\frac{1}{\varepsilon\beta^2}\right).
\label{ft}
\end{equation}
This is the Frank--Tamm rate of Cherenkov emission. The medium absorbs nothing, yet the electron loses a quantum to light.

\section{The loss in a foil}

Faces change this result, because light can be reflected, trapped or released. Write $C=\cos ka$, $S=\sin ka$, $h_0=K/\phi_0^2$, and split $e^{ikz}$ into $\cos kz+i\sin kz$. The even field is
\begin{align}
H&=h\cos kz+B\cosh\alpha z &&(|z|<a),\\
H&=h_0\cos kz+A\,e^{-\alpha_0(|z|-a)} &&(|z|>a).
\end{align}
Continuity of $H$ and of $H'/\varepsilon$, which is proportional to $E_x$, requires
\begin{align}
B\cosh\alpha a-A&=(h_0-h)C,\label{c1}\\
B\alpha\sinh\alpha a+\varepsilon\alpha_0A&=(h-\varepsilon h_0)kS.\label{c2}
\end{align}
The definitions give
\begin{equation}
h_0-h=\frac{K(1-\varepsilon)w^2}{\phi^2\phi_0^2},\qquad
h-\varepsilon h_0=\frac{K(1-\varepsilon)s}{\phi^2\phi_0^2},
\end{equation}
with $s=q^2+k^2-(1+\varepsilon)w^2$. Eliminating $A$ leads to
\begin{equation}
B=\frac{K(1-\varepsilon)N_+}{\phi^2\phi_0^2L_+},\quad
N_+=\varepsilon\alpha_0w^2C+skS,\quad
L_+=\alpha\sinh\alpha a+\varepsilon\alpha_0\cosh\alpha a .
\end{equation}

By (\ref{fields}), the added waves contribute $-(q/w)I$ to the integral in (\ref{loss}), where $I$ is the integral of their $H/\varepsilon$ times $e^{-ikz}$. The even part is
\begin{equation}
I_+=\frac{2B}{\varepsilon\phi^2}(\alpha C\sinh\alpha a+kS\cosh\alpha a)
+\frac{2A}{\phi_0^2}(\alpha_0C-kS).
\end{equation}
Insert $A$ from (\ref{c1}) and replace $\alpha\sinh\alpha a$ by $L_+-\varepsilon\alpha_0\cosh\alpha a$. The factor multiplying $B$ becomes
\begin{equation}
\frac{2}{\varepsilon\phi^2\phi_0^2}
\left[\phi_0^2CL_++(1-\varepsilon)N_+\cosh\alpha a\right].
\end{equation}
Hence
\begin{equation}
\begin{split}
I_+=\frac{2K(1-\varepsilon)}{\varepsilon\phi^4\phi_0^4}\Big[&
(1-\varepsilon)\frac{N_+^2\cosh\alpha a}{L_+}+\phi_0^2CN_+\\
&-\varepsilon w^2\phi^2C(\alpha_0C-kS)\Big].
\end{split}
\end{equation}
Because $\phi_0^2-\phi^2=-(1-\varepsilon)w^2$, the last two terms in the bracket equal
\begin{equation}
-(1-\varepsilon)\varepsilon\alpha_0w^4C^2+(s\phi_0^2+\varepsilon w^2\phi^2)kSC .
\end{equation}

The odd field obeys the same equations with $C\to S$, $S\to-C$ and $\cosh\leftrightarrow\sinh$. This gives $N_-=\varepsilon\alpha_0w^2S-skC$. In the sum the $SC$ terms cancel and $C^2+S^2=1$. Since $-(q/w)\,2K=-8\pi iq^2/\omega$ and $\mathrm{Re}(-iX)=\mathrm{Im}X$, the faces add
\begin{equation}
\begin{split}
\frac{d^2P_{\rm face}}{d^2q\,d\omega}=\frac{2q^2}{\pi^2\omega^2}\,\mathrm{Im}\Big\{
\frac{(1-\varepsilon)^2}{\varepsilon\phi^4\phi_0^4}\Big[&
\frac{N_+^2}{\alpha\tanh\alpha a+\varepsilon\alpha_0}\\
+\frac{N_-^2}{\alpha\coth\alpha a+\varepsilon\alpha_0}
&-\varepsilon\alpha_0w^4\Big]\Big\}.
\end{split}
\label{face}
\end{equation}
The sum of (\ref{bulk}) and (\ref{face}) is the full retarded loss at normal incidence. As a test, the field equation was solved directly for a 60 nm foil at 200 kV, at four pairs of energy and $q$. The loss agreed to a relative error of $3\times10^{-13}$, and the sum of absorbed and radiated energy to $2\times10^{-13}$.

\section{Where the energy goes in the gap}

Let $\varepsilon>1$ be real. For $q<w$ the constant $\alpha_0$ is imaginary, and light escapes. For $q>w$ every term is real, so a loss needs a vanishing denominator. With $\alpha=i\kappa$ this means
\begin{equation}
\kappa\tan\kappa a=\varepsilon\alpha_0\quad\hbox{or}\quad
-\kappa\cot\kappa a=\varepsilon\alpha_0 ,
\end{equation}
which are the guided TM modes, with $w<q<\sqrt\varepsilon\,w$. The zero of $\phi^2$ is no longer a pole of the total. There the driven wave coincides with a free wave, and the response grows like $ze^{ikz}$, which stays finite in a finite foil.

The strength of a mode follows from its real field $H_m$, which satisfies $(H_m'/\varepsilon)'+w^2H_m=q_m^2H_m/\varepsilon$. Let $a_m$ be its amplitude in $H$, and define
\begin{equation}
O_m=\int\frac{H_me^{ikz}}{\varepsilon}dz,\qquad
N_m=\int\frac{H_m^2}{\varepsilon}dz .
\end{equation}
Multiplying (\ref{wave}) by $H_m$ and integrating by parts twice gives $(q_m^2-q^2)a_mN_m=-KO_m$. The mode therefore adds $4\pi iq^2|O_m|^2/[\omega N_m(q_m^2-q^2)]$ to the integral in (\ref{loss}). Causality gives $q_m^2$ a small positive imaginary part, so the real part of $i/(q_m^2-q^2)$ is $\pi\delta(q^2-q_m^2)$, and
\begin{equation}
\frac{dP_m}{d\omega}=\frac{q_m^2|O_m|^2}{\omega^2N_m}.
\label{mode}
\end{equation}
The overlap $O_m$ measures how well the mode keeps in phase with the electron. A finite foil does not demand perfect phase matching, so $O_m$ need not vanish below the Cherenkov threshold.

In a very thin foil one even mode remains. There $\kappa^2\simeq(\varepsilon-1)w^2$ and $\kappa\tan\kappa a\simeq\kappa^2a$, so $\alpha_0\simeq(1-1/\varepsilon)w^2d/2$. Most of the field lies outside, which gives $N_m\simeq1/\alpha_0$. The inside and outside overlaps add to
\begin{equation}
O_m\simeq\frac d\varepsilon+\frac{2\alpha_0}{k^2}-d
=-\left(1-\frac1\varepsilon\right)(1-\beta^2)d .
\end{equation}
With $q_m\simeq w$, equation (\ref{mode}) becomes
\begin{equation}
\frac{dP_m}{d\omega}\simeq\frac{w^2d^3}{2c^2}
\left(1-\frac1\varepsilon\right)^3(1-\beta^2)^2 .
\end{equation}
The escaping part falls more slowly: for the model of the next section, at 3.0 eV and 200 kV, halving the thickness from 0.5 to 0.25 nm reduces it by a factor of 3.999, which is quadratic scaling. In the opposite limit, for the same model, energy and voltage, the computed slope of the loss between 4000 and 8000 nm is 0.9999 of the Frank--Tamm rate.

\section{A number for a GaN-like foil}

Take a causal model with a direct gap of 3.4 eV,
\begin{equation}
\varepsilon(E)=1+\frac{3.3}{1-(E/9)^2}+4f\!\left(\frac{E}{3.4}\right),\quad
f(x)=\frac{2-\sqrt{1+x}-\sqrt{1-x}}{x^2},
\end{equation}
with $E$ in eV and $\sqrt{1-x}=-i\sqrt{x-1}$ for $x>1$. It absorbs nothing below 3.4 eV. The beam is at 200 kV, so $\beta=0.695$, and the aperture accepts scattering angles up to 2 mrad. At 3.0 eV, $\varepsilon=6.18$ and $\varepsilon\beta^2=2.99$. The bracket in (\ref{ft}) is $1-1/2.99=0.67$, and the Frank--Tamm rate is $2.46\times10^{-5}$ per eV and nm.

For a foil of 200 nm (2000 angstrom) that rate predicts $200\times2.46\times10^{-5}=4.9\times10^{-3}$ per eV. The full foil result is $4.6\times10^{-3}$ per eV, at an energy 0.4 eV below the edge. Of this, 32\% escapes and the three guided modes take 19\%, 38\% and 11\%. At 4.5 eV, where the model absorbs, the loss is $6.5\times10^{-3}$ per eV. The gap is thus filled to $4.59/6.47=0.71$ of that level. Without retardation the loss at 3.0 eV is zero.

Now apply a fixed reading rule: the onset is the lowest energy, from 0.30 eV upward, at which the loss reaches 10\% of its value at 4.5 eV.

\begin{center}
\begin{tabular}{rcc}
$d$ (nm) & onset (eV) & $P(3.0)/P(4.5)$\\
5 & 3.41 & 0.05\\
20 & 1.16 & 0.28\\
50 & 0.38 & 0.40\\
100 & $\le0.30$ & 0.37\\
200 & $\le0.30$ & 0.71\\
400 & $\le0.30$ & 0.83
\end{tabular}
\end{center}

The gap is the same in every row. From 100 nm on, the rule is already met at the lowest energy examined, so it returns no gap at all. Without retardation the 200 nm foil gives 3.41 eV. The success at 5 nm depends on the rule: the loss at 3.0 eV is 5.4\% of the reference, so a 5\% criterion would place the onset at or below 3.0 eV. The filling is not monotonic. Between 50 and 100 nm the loss at 3.0 eV grows faster than the thickness, but the reference loss at 4.5 eV grows faster still.

In the 200 nm foil the true edge is not where the spectrum first rises but where the rise ends. The loss rises by $1.1\times10^{-3}$ per eV between 3.3 and 3.6 eV, but it already rises by $0.8\times10^{-3}$ per eV between 3.0 and 3.3 eV, where the model absorbs nothing. From 3.6 to 4.5 eV it stays level to within $0.1\times10^{-3}$ per eV. On a finer scale the edge appears as a steep rise just below 3.4 eV that flattens just above it. This shape is not general: at 100 nm the loss keeps rising above the edge, from $1.9\times10^{-3}$ per eV at 3.4 eV to $2.5\times10^{-3}$ at 3.6 eV and $3.0\times10^{-3}$ at 4.5 eV, and at 400 nm it rises from $10.5\times10^{-3}$ to $11.9\times10^{-3}$ between 3.4 and 3.6 eV.

\section{Voltage, angle and real foils}

Setting $\varepsilon\beta^2=1$ gives a Cherenkov threshold of 47 kV at 3.0 eV. With thickness and aperture held at 200 nm and 2 mrad, the ratio $P(3.0)/P(4.5)$ falls from 0.71 at 200 kV to 0.29 at 100 kV, 0.085 at 60 kV and 0.040 at 30 kV. The last value lies below threshold and is still not zero. Lower voltage thus reduces the loss at 3.0 eV in this foil without a sharp cut-off; between 45 and 20 kV the absolute loss levels off near $0.2\times10^{-3}$ per eV. It does not by itself rescue the reading: at 30 kV the 10\% rule still places the onset below 0.4 eV, because the loss at low energies still reaches the criterion, with about 18\% of the reference near 1 eV. This failure belongs to the rule: at 1.5, 2.0, 2.5 and 3.0 eV the loss is only 4 to 6\% of the reference, and it jumps from 4\% at 3.4 eV to 50\% at 3.5 eV, so the edge itself stands out. The 30 kV values only show the trend of the model. A free-electron estimate gives about five plasmon losses per electron in 200 nm at this voltage, so a real foil would have to be much thinner.

The 2 mrad aperture does not exclude this loss. In the 200 nm foil at 200 kV, the guided modes at 3.0 eV deflect the electron by only 6 to 14 microrad.

The model parameters are rough values typical of GaN, and the spectra are those of the model, not measurements. The absolute losses are first-order values. With an assumed plasmon energy of 19.5 eV, a free-electron estimate gives about one plasmon loss per electron within 2 mrad in 200 nm at 200 kV, and about 1.3 over all angles. Since scattering beyond the aperture also removes electrons, only about a quarter of them avoid such a loss, and the counts per incident electron in the zero-loss peak and the low-loss region both fall by this common factor, which leaves their ratios unchanged. Real GaN is uniaxial, which the model ignores; raising $\varepsilon$ by 3\% in all directions changes the gap loss at 3.0 eV by 5\% in the 200 nm foil (by 1 to 9\% at five other thicknesses from 50 to 400 nm), which shows the sensitivity to $\varepsilon$ but does not model the anisotropy. Excitons strengthen the real absorption edge; doubling $\mathrm{Im}\,\varepsilon$ at 4.5 eV, with everything else held fixed, lowers the filling from 0.71 to 0.61. This shows only the sensitivity to absorption: by causality a stronger edge also changes the real part of $\varepsilon$, and with it the loss in the gap. A zero-loss peak with an assumed Lorentzian width of 0.1 eV would add a tail equal to 0.39 of the gap loss at 3.0 eV in the 200 nm foil, and more at lower energy. At every onset listed in the table, including the one at 5 nm, this tail exceeds the loss by a factor of more than 20, so the table applies only to spectra from which the zero-loss peak has been accurately removed. Surface layers, roughness and lattice vibrations are left out and not sized here. For silicon, with a rough $\varepsilon$ of 12, the threshold is 23 kV, so a 200 kV beam is well above it. Its spectrum and its indirect edge were not computed.

Before an onset is read as the gap, the retarded loss that the foil would show without absorption should be calculated for the actual thickness, voltage and aperture. It must stay below the reading criterion at every energy up to the onset. This is necessary but not sufficient. A slowly rising edge, such as an indirect one, reaches the criterion above the gap, while excitons or defects can produce an onset below it. The numerical output gives the remaining values.

\section*{Calculated quantities}
\begin{verbatim}
model gap 3.4 eV; edge strength 4.0
oscillator 9.0 eV, strength 3.3
beam 200 kV, v/c = 0.6953, aperture 2.0 mrad
main thickness 200 nm = 2000 angstrom
eps at 3.0 eV = 6.177; eps*beta^2 = 2.986
eps at 4.5 eV = 6.486 + 1.299 i
Cherenkov threshold at 3.0 eV: 47.2 kV
threshold for eps = 12 (rough, silicon): 22.7 kV
Frank-Tamm at 3.0 eV: 2.460e-05 /(eV nm)
thick-foil slope / Frank-Tamm = 0.9999
thin guided loss / cubic law (0.5 nm) = 1.0000
escaping loss, 0.5 nm / 0.25 nm = 3.999
largest error: field 3e-13, balance 2e-13
error: contour 7e-15, light split 4e-15
d nm | onset eV | P(3.0)/P(4.5) | P(3.0)/(d*Frank-Tamm)
   5 | 3.41 | 0.0538 | 0.1105
  20 | 1.16 | 0.2756 | 0.3397
  50 | 0.38 | 0.3954 | 0.3802
 100 | 0.30 | 0.3679 | 0.4503
 200 | 0.30 | 0.7090 | 0.9324
 400 | 0.30 | 0.8252 | 1.0353
onset without retardation, 200 nm: 3.41 eV
200 nm: E eV | retarded 1e-3/eV | unretarded 1e-3/eV
1.0 | 1.2990 | 0.0000
1.5 | 1.4920 | 0.0000
2.0 | 2.4922 | 0.0000
2.5 | 3.4097 | 0.0000
3.0 | 4.5871 | 0.0000
3.3 | 5.3745 | 0.0000
3.6 | 6.4552 | 1.0096
4.0 | 6.5223 | 1.4826
4.5 | 6.4698 | 1.5934
escaping share at 3.0 eV: 0.3180
mode TM0: qc/omega 2.283, 13.85 microrad, share 0.1912
mode TM1: qc/omega 1.595, 9.68 microrad, share 0.3764
mode TM2: qc/omega 1.007, 6.11 microrad, share 0.1145
200 nm: beam kV | P(3.0)/P(4.5)
200 | 0.7090
100 | 0.2934
60 | 0.0850
30 | 0.0397
eps +3% (rough anisotropy): gap loss changes 5.1 %
Im eps doubled at 4.5 eV: P(3.0)/P(4.5) = 0.6144
double / single loss at 3.0 eV: 7.6e-04
Lorentzian zero-loss tail (0.1 eV wide) / loss at 3.0 eV: 0.39
thermal energy at 300 K: 0.0259 eV
recoil energy at largest guided q: 3.9e-05 eV
\end{verbatim}
